# Voxel permittivity by the Moulinec-Suquet iteration with a midpoint reference: verification in Python

```python
# RESULT UNDER TEST
# For voxel permittivities between 1 and 4, the Moulinec-Suquet iteration
#     E_new = Ebar - P[(eps - eps0) E] / eps0,   eps0 = (1 + 4)/2 = 2.5,
# multiplies the rms field error by at most 0.6 in each step.
# eps  : relative permittivity of each voxel     eps0 : uniform reference
# E    : electric field, Ebar : its mean (unit vector along z)
# P    : orthogonal projector onto zero-mean periodic gradient fields
# W    : energy estimate <E.eps E>               D : flux estimate <eps E_z>
# r    : P eps E, the part of the flux that is not yet divergence-free
# Lengths of the example are in nm; fields of the example are in MV/cm.
import itertools
import math
import numpy as np
from scipy import fft
from scipy.constants import epsilon_0

EPS_PORE, EPS_SILICA = 1.0, 4.0
MIDPOINT = 0.5 * (EPS_PORE + EPS_SILICA)
BOUND = (EPS_SILICA - EPS_PORE) / (EPS_SILICA + EPS_PORE)


def make_projector(shape):
    freqs = [fft.fftfreq(shape[0]), fft.fftfreq(shape[1]),
             fft.rfftfreq(shape[2])]
    q = np.array(np.meshgrid(*freqs, indexing="ij"))
    q2 = (q**2).sum(0)
    kept = (q2 > 0) & (np.abs(q) < 0.5 - 1e-9).all(0)  # no Nyquist modes
    unit = np.where(kept, q / np.sqrt(np.where(kept, q2, 1.0)), 0.0)

    def project(field):
        modes = fft.rfftn(field, axes=(1, 2, 3))
        return fft.irfftn(unit * (unit * modes).sum(0), s=shape,
                          axes=(1, 2, 3))
    return project


def fourier_iteration(eps, tolerance=0.0, max_steps=1500, reference=None,
                      keep=False):
    """Return rows (W, D, |r|^2), the last field, and all fields if asked."""
    eps0 = 0.5 * (eps.min() + eps.max()) if reference is None else reference
    project = make_projector(eps.shape)
    mean_field = np.zeros((3,) + eps.shape)
    mean_field[2] = 1.0
    field = mean_field.copy()
    rows, fields = [], []
    for step in range(max_steps + 1):
        new = mean_field - project((eps - eps0) * field) / eps0
        r2 = eps0**2 * ((field - new)**2).sum(0).mean()
        rows.append(((eps * (field**2).sum(0)).mean(),
                     (eps * field[2]).mean(), r2))
        if keep:
            fields.append(field)
        if r2 / eps.min() <= tolerance or step == max_steps:
            break
        field = new
    return np.array(rows), field, fields


def solve(eps, tolerance=1e-7):
    rows, field, _ = fourier_iteration(eps, tolerance)
    assert rows[-1, 2] / eps.min() <= tolerance, "iteration not converged"
    return rows[-1, 0], field, len(rows) - 1


def rms(field):
    return math.sqrt((field**2).sum(0).mean())


# ---- dense check: explicit sine and cosine potentials, no FFT ------------
rng = np.random.default_rng(5)
shape = (6, 5, 4)
eps_small = np.where(rng.random(shape) < 0.5, EPS_PORE, EPS_SILICA)
sites = np.indices(shape)
columns = []
ranges = [range(-((n - 1) // 2), (n - 1) // 2 + 1) for n in shape]
for mode in itertools.product(*ranges):
    if mode > (0, 0, 0):
        wave = np.array([2 * np.pi * m / n for m, n in zip(mode, shape)])
        phase = np.tensordot(wave, sites, axes=1)
        for profile in (-np.sin(phase), np.cos(phase)):
            columns.append((wave[:, None, None, None] * profile).ravel())
gradients = np.array(columns).T
dense_projector = gradients @ np.linalg.pinv(gradients)
trial = rng.normal(size=(3,) + shape)
assert np.allclose(make_projector(shape)(trial).ravel(),
                   dense_projector @ trial.ravel(), atol=1e-11)
weights = np.tile(eps_small.ravel(), 3)
dense_norm = np.linalg.norm(
    dense_projector * (weights - MIDPOINT) / MIDPOINT, 2)
assert dense_norm <= BOUND + 1e-12
applied = np.zeros((3,) + shape)
applied[2] = 1.0
applied = applied.ravel()
coeffs = np.linalg.solve(gradients.T @ (weights[:, None] * gradients),
                         -gradients.T @ (weights * applied))
direct_field = applied + gradients @ coeffs
k_direct = (weights * direct_field**2).sum() / eps_small.size
k_small, field_small, _ = solve(eps_small, 1e-22)
assert abs(k_small - k_direct) < 1e-10
assert np.allclose(field_small.ravel(), direct_field, atol=1e-9)

# ---- laminate: bound attained, best reference, exact permittivity --------
layers = np.array([EPS_PORE] * 6 + [EPS_SILICA] * 9)
laminate = layers.reshape(1, 1, -1)
error = np.zeros((3, 1, 1, 15))
error[2, 0, 0, 9], error[2, 0, 0, 10] = 1.0, -1.0
next_error = -make_projector(laminate.shape)(
    (laminate - MIDPOINT) * error) / MIDPOINT
laminate_ratio = rms(next_error) / rms(error)
assert np.allclose(next_error, -BOUND * error, atol=1e-12)
zero_mean = np.eye(15) - 1.0 / 15
references = np.arange(16, 51) / 10.0
factors = []
for ref in references:
    operator = zero_mean @ np.diag((layers - ref) / ref) @ zero_mean
    factors.append(np.linalg.norm(operator, 2))
    predicted = max(abs(1 - EPS_PORE / ref), abs(1 - EPS_SILICA / ref))
    assert abs(factors[-1] - predicted) < 1e-11
best_reference = references[int(np.argmin(factors))]
assert abs(best_reference - MIDPOINT) < 1e-12
k_laminate, _, _ = solve(laminate, 1e-20)
assert abs(k_laminate - 1 / np.mean(1 / layers)) < 1e-10

# ---- continuum checks: checkerboard and dilute spherical pores -----------
half = np.arange(128) < 64
board = np.where(half[:, None] ^ half[None, :], EPS_PORE, EPS_SILICA)
k_board, _, _ = solve(board[None])
assert abs(k_board / math.sqrt(EPS_PORE * EPS_SILICA) - 1) < 0.02


def maxwell(porosity):
    beta = (EPS_PORE - EPS_SILICA) / (EPS_PORE + 2 * EPS_SILICA)
    return EPS_SILICA * (1 + 2 * porosity * beta) / (1 - porosity * beta)


axis = (np.arange(40) + 0.5) / 40 - 0.5
radius2 = (axis[:, None, None]**2 + axis[None, :, None]**2
           + axis[None, None, :]**2)
sphere = np.where(radius2 < 0.3**2, EPS_PORE, EPS_SILICA)
k_sphere, _, _ = solve(sphere)
k_maxwell = maxwell((sphere == EPS_PORE).mean())
# staircase surface of a sphere 12 voxels in radius: a few per cent
assert abs((EPS_SILICA - k_sphere) / (EPS_SILICA - k_maxwell) - 1) < 0.06

# ---- example: mesoporous silica cell -------------------------------------
CELL, GRID, PORES, PORE_RADIUS = 16.0, 32, 200, 1.5
FILM, SKIN, WATER, WET_PORES = 100.0, 5.0, 80.0, 6


def pore_mask(centres):
    x = (np.arange(GRID) + 0.5) * CELL / GRID
    mask = np.zeros((GRID,) * 3, dtype=bool)
    for centre in centres:
        d = [(x - c + CELL / 2) % CELL - CELL / 2 for c in centre]
        mask |= (d[0][:, None, None]**2 + d[1][None, :, None]**2
                 + d[2][None, None, :]**2) < PORE_RADIUS**2
    return mask


def random_cell(seed):
    centres = np.random.default_rng(seed).random((PORES, 3)) * CELL
    return np.where(pore_mask(centres), EPS_PORE, EPS_SILICA), centres


eps, centres = random_cell(1)
porosity = (eps == EPS_PORE).mean()
rows, exact_field, fields = fourier_iteration(eps, max_steps=70, keep=True)
W, D, R2 = rows.T
k_eff = W[-1]
errors = np.array([rms(f - exact_field) for f in fields[:16]])
ratios = errors[1:] / errors[:-1]
assert ratios.max() <= BOUND + 1e-9
energy_error = W[:13] - k_eff
energy_ratios = energy_error[1:] / energy_error[:-1]
assert energy_ratios.max() <= BOUND**2 + 1e-6
for n in range(11):
    assert abs(D[2 * n] - W[n]) < 1e-11
    assert W[n] - R2[n] / EPS_PORE <= k_eff + 1e-12
    assert k_eff <= W[n] - R2[n] / EPS_SILICA + 1e-12
arithmetic, harmonic = eps.mean(), 1 / (1 / eps).mean()
assert harmonic <= k_eff <= arithmetic
for n in range(13):
    assert energy_error[n] <= BOUND**(2*n) * (arithmetic - harmonic) + 1e-12
TARGET = 1e-3
steps_bound = math.ceil(math.log((arithmetic - harmonic) / TARGET)
                        / math.log(1 / BOUND**2))
steps_needed = int(np.argmax(energy_error <= TARGET))
assert steps_needed <= steps_bound
bad_rows, _, _ = fourier_iteration(eps, max_steps=40, reference=1.5)
assert bad_rows[-1, 0] > 10 * bad_rows[0, 0]


# ---- networks that bracket the continuum value of the voxel geometry -----
def network_permittivity(links):
    def grad(v):
        return [np.roll(v, -1, a) - v for a in range(3)]

    def minus_div(flux):
        return sum(np.roll(flux[a], 1, a) - flux[a] for a in range(3))

    potential = np.zeros_like(links[0])
    residual = -minus_div([0 * links[0], 0 * links[1], links[2]])
    search = residual.copy()
    rho = (residual**2).sum()
    goal = 1e-11 * rho
    for _ in range(1500):
        image = minus_div([c * g for c, g in zip(links, grad(search))])
        alpha = rho / (search * image).sum()
        potential += alpha * search
        residual -= alpha * image
        rho_new = (residual**2).sum()
        if rho_new < goal:
            break
        search = residual + (rho_new / rho) * search
        rho = rho_new
    assert rho_new < goal, "network solver not converged"
    g = grad(potential)
    g[2] = g[2] + 1.0
    return sum((c * v**2).mean() for c, v in zip(links, g))


fine = eps.repeat(2, 0).repeat(2, 1).repeat(2, 2)
k_fine, field_fine, _ = solve(fine, 1e-6)
lower_links, upper_links = [], []
for a in range(3):
    neighbour = np.roll(fine, -1, a)
    lower_links.append(2 * fine * neighbour / (fine + neighbour))
    b, c = [s for s in range(3) if s != a]
    pair = fine + np.roll(fine, 1, b)
    upper_links.append((pair + np.roll(pair, 1, c)) / 4)
k_lower = network_permittivity(lower_links)
k_upper = network_permittivity(upper_links)
assert k_lower < k_upper
# the Fourier voxel value is not one-sided, so 1 per cent is allowed
assert 0.99 * k_lower < k_fine < 1.01 * k_upper

# ---- effects outside the model -------------------------------------------
sample = []
for seed in range(1, 9):
    cell, _ = random_cell(seed)
    sample.append((solve(cell, 1e-5)[0], (cell == EPS_PORE).mean()))
sample = np.array(sample)
mirrored = np.concatenate([eps, eps[:, :, ::-1]], axis=2)
k_plates, field_plates, _ = solve(mirrored)
# odd tangential field about both electrode planes: they are equipotentials
assert np.allclose(field_plates[:2], -field_plates[:2, :, :, ::-1],
                   atol=1e-10)
wet_mask = pore_mask(centres[:WET_PORES])
k_wet, _, steps_wet = solve(np.where(wet_mask, WATER, eps), 1e-3)
assert k_wet > k_eff
k_skin = FILM / (SKIN / EPS_SILICA + (FILM - SKIN) / k_eff)
in_silica = eps == EPS_SILICA
square_field = (exact_field**2).sum(0)
sensitivity = (square_field * in_silica).mean()
k_plus = solve(np.where(in_silica, 4.05, eps), 1e-11)[0]
k_minus = solve(np.where(in_silica, 3.95, eps), 1e-11)[0]
assert abs((k_plus - k_minus) / 0.1 / sensitivity - 1) < 1e-3
peak = math.sqrt(square_field[in_silica].max())
peak_fine = math.sqrt((field_fine**2).sum(0)[fine == EPS_SILICA].max())
capacitance = epsilon_0 * k_eff / (FILM * 1e-9) * 1e5  # F/m2 -> nF/cm2

print(f"Permittivities, pore and silica: {EPS_PORE:.1f}, {EPS_SILICA:.1f}")
print(f"Midpoint reference: {MIDPOINT:.2f}; guaranteed factor: {BOUND:.3f}")
print(f"Random 6x5x4 cell, dense operator norm: {dense_norm:.4f}")
print(f"Random 6x5x4 cell, k iteration / direct: "
      f"{k_small:.8f} / {k_direct:.8f}")
print(f"Laminate error factor attained: {laminate_ratio:.4f}")
print(f"Best reference in scan 1.6 to 5.0: {best_reference:.2f}")
for ref in (2.0, 2.5, 3.0, 4.0):
    i = int(np.argmin(abs(references - ref)))
    print(f"  worst factor at reference {ref:.1f}: {factors[i]:.4f}")
print(f"Laminate, 40 % pore layers, k: {k_laminate:.5f}")
print(f"Checkerboard k (continuum value 2): {k_board:.4f}")
print(f"Cubic pore array k, voxel / Maxwell: "
      f"{k_sphere:.4f} / {k_maxwell:.4f}")
print(f"Cell edge: {CELL:.1f} nm; voxel edge: {CELL/GRID:.2f} nm")
print(f"Pores: {PORES}; pore diameter: {2*PORE_RADIUS:.1f} nm")
print(f"Porosity of the cell: {100*porosity:.2f} %")
print(f"Harmonic and arithmetic means: {harmonic:.4f}, {arithmetic:.4f}")
print("step | W | D | rms field error | error ratio to next step")
for n in range(8):
    print(f"  {n} | {W[n]:.6f} | {D[n]:.6f} | {errors[n]:.3e} | "
          f"{ratios[n]:.4f}")
print(f"Largest field-error ratio, 15 steps: {ratios.max():.4f}")
print(f"Largest energy-error ratio, 12 steps: {energy_ratios.max():.4f}")
print(f"Stopping bracket for k at step 4: {W[4]-R2[4]/EPS_PORE:.6f} to "
      f"{W[4]-R2[4]/EPS_SILICA:.6f}")
print(f"Steps for k error {TARGET:.3f}, guaranteed / needed: "
      f"{steps_bound} / {steps_needed}")
print(f"W with reference 1.5 after 40 steps: {bad_rows[-1, 0]:.2e}")
print(f"Film permittivity k, 0.50 nm voxels: {k_eff:.5f}")
print(f"Film permittivity k, 0.25 nm voxels: {k_fine:.5f}")
print(f"Continuum bracket from networks: {k_lower:.4f} to {k_upper:.4f}")
print(f"Maxwell formula at this porosity: {maxwell(porosity):.4f}")
print(f"Capacitance of {FILM:.0f} nm film: {capacitance:.2f} nF/cm2")
print(f"Eight cells: mean k {sample[:, 0].mean():.4f}, standard deviation "
      f"{sample[:, 0].std(ddof=1):.4f}")
print(f"Eight cells: porosity {100*sample[:, 1].min():.2f} to "
      f"{100*sample[:, 1].max():.2f} %")
print(f"k of 16 nm film between electrodes: {k_plates:.4f}")
print(f"Water-filled volume: {100*wet_mask.mean():.2f} % of film; "
      f"water permittivity {WATER:.0f}")
print(f"k with water: {k_wet:.3f}; steps used: {steps_wet}")
print(f"Guaranteed factor with water: {(WATER-1)/(WATER+1):.4f}")
print(f"k of 100 nm film with {SKIN:.0f} nm dense skin: {k_skin:.4f}")
print(f"dk/d(silica permittivity): {sensitivity:.4f}; "
      f"change for 0.1: {0.1*sensitivity:.4f}")
print(f"Peak silica field at 1 MV/cm, 0.50 nm voxels: {peak:.2f} MV/cm")
print(f"Peak silica field at 1 MV/cm, 0.25 nm voxels: {peak_fine:.2f} MV/cm")
print("no test failed")
```

Printed output:

```
Permittivities, pore and silica: 1.0, 4.0
Midpoint reference: 2.50; guaranteed factor: 0.600
Random 6x5x4 cell, dense operator norm: 0.6000
Random 6x5x4 cell, k iteration / direct: 2.33912952 / 2.33912952
Laminate error factor attained: 0.6000
Best reference in scan 1.6 to 5.0: 2.50
  worst factor at reference 2.0: 1.0000
  worst factor at reference 2.5: 0.6000
  worst factor at reference 3.0: 0.6667
  worst factor at reference 4.0: 0.7500
Laminate, 40 % pore layers, k: 1.81818
Checkerboard k (continuum value 2): 2.0002
Cubic pore array k, voxel / Maxwell: 3.5635 / 3.5658
Cell edge: 16.0 nm; voxel edge: 0.50 nm
Pores: 200; pore diameter: 3.0 nm
Porosity of the cell: 50.40 %
Harmonic and arithmetic means: 1.5924, 2.4880
step | W | D | rms field error | error ratio to next step
  0 | 2.488007 | 2.488007 | 3.535e-01 | 0.3131
  1 | 2.227050 | 2.197579 | 1.107e-01 | 0.4202
  2 | 2.206022 | 2.227050 | 4.650e-02 | 0.4647
  3 | 2.202748 | 2.201985 | 2.161e-02 | 0.4913
  4 | 2.202104 | 2.206022 | 1.062e-02 | 0.5097
  5 | 2.201960 | 2.202040 | 5.411e-03 | 0.5233
  6 | 2.201925 | 2.202748 | 2.831e-03 | 0.5338
  7 | 2.201915 | 2.201961 | 1.511e-03 | 0.5422
Largest field-error ratio, 15 steps: 0.5726
Largest energy-error ratio, 12 steps: 0.3122
Stopping bracket for k at step 4: 2.201664 to 2.201994
Steps for k error 0.001, guaranteed / needed: 7 / 3
W with reference 1.5 after 40 steps: 7.64e+13
Film permittivity k, 0.50 nm voxels: 2.20191
Film permittivity k, 0.25 nm voxels: 2.19305
Continuum bracket from networks: 2.1637 to 2.2183
Maxwell formula at this porosity: 2.2740
Capacitance of 100 nm film: 19.50 nF/cm2
Eight cells: mean k 2.1960, standard deviation 0.0277
Eight cells: porosity 48.91 to 51.26 %
k of 16 nm film between electrodes: 2.2172
Water-filled volume: 2.04 % of film; water permittivity 80
k with water: 2.390; steps used: 65
Guaranteed factor with water: 0.9753
k of 100 nm film with 5 nm dense skin: 2.2525
dk/d(silica permittivity): 0.3590; change for 0.1: 0.0359
Peak silica field at 1 MV/cm, 0.50 nm voxels: 1.67 MV/cm
Peak silica field at 1 MV/cm, 0.25 nm voxels: 1.76 MV/cm
no test failed
```
